# Debugging a numerical check: Testing an exponential Lorenz-number fit for acoustic-phonon scattering

```python
"""Lorenz number L against Seebeck coefficient S for a single parabolic band
limited by acoustic phonons, and a test of the fit
    L = 1.5 + exp(-|S|/116),  L in 1e-8 W ohm/K^2, S in microvolt/K.
Claim: s = 2 F1/F0 - eta and l = 3 F2/F0 - (2 F1/F0)^2, where
s = |S|/(kB/e), l = L/(kB/e)^2, eta = (chemical potential - band edge)/kT,
F_j = integral of x^j f(x) dx, f the Fermi function, x = energy/kT.
The fit follows this curve within a few per cent, but has wrong limits.
Microscopic quantities are in atomic units unless a name says otherwise."""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar

KB_E = sc.k / sc.e * 1e6                 # microvolt/K
L_UNIT = (sc.k / sc.e) ** 2 * 1e8        # 1e-8 W ohm/K^2
HARTREE = sc.physical_constants["Hartree energy"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE_EV = HARTREE / sc.e
L_METAL = np.pi ** 2 / 3 * L_UNIT
RULES = {n: np.polynomial.legendre.leggauss(n) for n in (60, 200, 400)}


def grid(low, high, nodes=400):
    t, w = RULES[nodes]
    return low + (high - low) * (t + 1) / 2, w * (high - low) / 2


def window(x, eta):
    """Minus the derivative of the Fermi function with respect to x."""
    return 0.25 / np.cosh((x - eta) / 2) ** 2


def acoustic(x):
    return x


def moments(eta, shape=acoustic, nodes=400):
    """Integrals of shape(x) (x-eta)^n (-df/dx), n = 0, 1, 2."""
    u, w = grid(np.sqrt(max(0.0, eta - 45)), np.sqrt(max(eta, 0.0) + 45), nodes)
    x = u * u
    weight = 2 * u * w * shape(x) * window(x, eta)
    return np.array([np.sum(weight * (x - eta) ** n) for n in range(3)])


def reduced(K):
    return K[1] / K[0], K[2] / K[0] - (K[1] / K[0]) ** 2


def fit(S, scale=116.0):
    return 1.5 + np.exp(-np.abs(S) / scale)


def curve(eta, shape=acoustic, nodes=400):
    s, l = reduced(moments(eta, shape, nodes))
    return s * KB_E, l * L_UNIT


def eta_at(S, shape=acoustic):
    return brentq(lambda e: curve(e, shape)[0] - S, -15, 300, xtol=1e-11)


def fit_error(eta):
    S, L = curve(eta)
    return 100 * (fit(S) / L - 1)


# Defining integrals against the closed Fermi-integral formulas
for eta in (-4.0, 0.0, 3.0, 12.0):
    F = [float(mp.re(-mp.factorial(j) * mp.polylog(j + 1, -mp.exp(eta))))
         for j in range(3)]
    s, l = reduced(moments(eta))
    assert abs(s - (2 * F[1] / F[0] - eta)) < 1e-8
    assert abs(l - (3 * F[2] / F[0] - (2 * F[1] / F[0]) ** 2)) < 1e-8
    assert abs(moments(eta)[0] - np.log1p(np.exp(eta))) < 1e-8

# Limiting laws against the defining integrals
s, l = reduced(moments(30.0))
assert abs(l - (np.pi ** 2 / 3 - s * s)) < 1e-8
s, l = reduced(moments(-8.0))
assert abs((l - 2) / (np.exp(2 - s) / 4) - 1) < 1e-4

# Ellipsoidal band: direct k-space integral, masses 1, 1, 5, kT = 1
k, wk = grid(0.0, np.sqrt(2 * 5 * 50.0))
cosine, wc = grid(-1.0, 1.0, 60)
kk, cc = np.meshgrid(k, cosine, indexing="ij")
energy = kk ** 2 * ((1 - cc ** 2) + cc ** 2 / 5) / 2
common = np.outer(wk, wc) * kk ** 2 / np.sqrt(energy) * window(energy, 1.0)
velocity_sq = (kk ** 2 * (1 - cc ** 2) / 2, (kk * cc / 5) ** 2)
ellipsoid = [[np.sum(common * v2 * (energy - 1.0) ** n) for n in range(3)]
             for v2 in velocity_sq]
for K in ellipsoid:
    assert np.allclose(reduced(K), reduced(moments(1.0)), atol=1e-7)
sigma_ratio = ellipsoid[0][0] / ellipsoid[1][0]
assert abs(sigma_ratio - 5) < 1e-6

# Whole curve, monotony, errors of the fit
etas = np.concatenate([np.linspace(-12, 20, 641), np.geomspace(20.1, 300, 200)])
S_all, L_all = np.array([curve(e) for e in etas]).T
L_half = np.array([curve(e, nodes=200)[1] for e in etas])
quadrature_shift = np.max(np.abs(L_half - L_all))
assert quadrature_shift < 1e-7
assert np.all(np.diff(S_all) < 0) and np.all(np.diff(L_all) > 0)
errors = 100 * (fit(S_all) / L_all - 1)
eta_low = minimize_scalar(fit_error, bounds=(4, 14), method="bounded").x
eta_high = minimize_scalar(lambda e: -fit_error(e), bounds=(-3, 1.5),
                           method="bounded").x
assert errors.min() >= fit_error(eta_low) - 1e-6
assert errors.max() <= fit_error(eta_high) + 1e-6
assert np.max(np.abs(errors)) < 5
zeros = [curve(brentq(fit_error, a, b))[0] for a, b in ((15, 200), (1, 3))]


def worst(scale):
    return np.max(np.abs(100 * (fit(S_all, scale) / L_all - 1)))


best_scale = minimize_scalar(worst, bounds=(90, 150), method="bounded").x
assert abs(best_scale - 116) < 3
s_all = S_all / KB_E
derived = L_UNIT * np.where(S_all >= 50, 2 + np.exp(2 - s_all) / 4,
                            np.pi ** 2 / 3 - s_all ** 2)
derived_error = np.max(np.abs(100 * (derived / L_all - 1)))
derived_error_100 = np.max(np.abs(100 * (derived / L_all - 1))[S_all >= 100])
assert derived_error < 2

# Example: n-type thermoelectric leg, round parameters
T, S_leg, valleys, mass = 500.0, 150.0, 4, 0.3
D_eV, C_GPa, density_gcc, gap_eV, kappa_total = 20.0, 100.0, 8.0, 0.4, 2.5
kT = sc.k * T / HARTREE
D = D_eV / HARTREE_EV
C = C_GPa * 1e9 / (HARTREE / BOHR ** 3)
sound_SI = np.sqrt(C_GPa * 1e9 / (density_gcc * 1e3))
sound = sound_SI / (sc.alpha * sc.c)


def elastic_rate(k):
    return D ** 2 * kT * mass * k / (np.pi * C)


def phonon_rate(k, c):
    """Momentum-loss rate with true phonon energies, at fixed C."""
    total = 0.0
    for sign in (1, -1):                       # absorption, emission
        q, w = grid(0.0, 2 * k + sign * 2 * mass * c)
        number = 1 / np.expm1(c * q / kT) + (sign < 0)
        loss = q ** 2 / (2 * k ** 2) - sign * q * mass * c / k ** 2
        total += np.sum(w * q ** 2 * number * loss)
    return D ** 2 * mass * c / (4 * np.pi * C * k) * total


k_typ = np.sqrt(2 * mass * 2 * kT)
shift_full = phonon_rate(k_typ, sound) / elastic_rate(k_typ) - 1
shift_slow = phonon_rate(k_typ, sound / 10) / elastic_rate(k_typ) - 1
assert abs(shift_full) < 0.01 and abs(shift_slow) < 1e-3
assert 90 < shift_full / shift_slow < 110      # correction falls as c^2
phonon_ratio = sound * 2 * k_typ / kT

eta_leg = eta_at(S_leg)
L_leg = curve(eta_leg)[1]
sigma_au = valleys * 2 * C / (3 * np.pi * mass * D ** 2) * np.log1p(np.exp(eta_leg))
k, w = grid(1e-9, np.sqrt(2 * mass * kT * 50))
sigma_sum = valleys * np.sum(w * k ** 2 / np.pi ** 2 * (k / mass) ** 2 / 3
                             / elastic_rate(k)
                             * window(k ** 2 / (2 * mass * kT), eta_leg) / kT)
assert abs(sigma_sum / sigma_au - 1) < 1e-7
sigma = sigma_au * sc.e ** 2 / (sc.hbar * BOHR)         # S/m


def carriers(eta, temperature):
    """Carriers per cm^3 in all valleys, both spins."""
    u, w = grid(0.0, np.sqrt(max(eta, 0.0) + 45))
    integral = np.sum(w * 2 * u ** 2 / (np.exp(u * u - eta) + 1))
    thermal = sc.k * temperature / HARTREE
    return (valleys * (2 * mass * thermal) ** 1.5 / (2 * np.pi ** 2) * integral
            / (BOHR * 100) ** 3)


n_leg = carriers(eta_leg, T)
mobility = sigma / 100 / (n_leg * sc.e)
kappa_e = {name: L * 1e-8 * sigma * T for name, L in
           (("numerical L", L_leg), ("fit", fit(S_leg)), ("metal L", L_METAL))}

# Neglected effects at the same S. The nonparabolic case assumes a constant
# matrix element and a band-edge mass due to coupling across the gap alone;
# the size of its effect depends on both assumptions.
a = sc.k * T / sc.e / gap_eV
shapes = {"nonparabolic": lambda x: x * (1 + a * x) / (1 + 2 * a * x) ** 2,
          "1/5 impurity": lambda x: x ** 3 / (x ** 2 + 0.25),
          "all polar-like": lambda x: x ** 2,
          "all impurity": lambda x: x ** 3}
neglected = {name: curve(eta_at(S_leg, f), f)[1] for name, f in shapes.items()}
assert fit(S_leg) / neglected["all impurity"] - 1 < -0.1


def two_bands(temperature):
    """Parabolic conduction band and its mirror valence band, fixed gap,
    net doping fixed at n_leg."""
    g = gap_eV * sc.e / (sc.k * temperature)
    eta = brentq(lambda e: (carriers(e, temperature)
                            - carriers(-e - g, temperature)) / n_leg - 1, -8, 15)
    Ke, Kh = moments(eta), moments(-eta - g)
    s, l = reduced(Ke + np.array([1, -1, 1]) * Kh)
    (se, le), (sh, lh) = reduced(Ke), reduced(Kh)
    pe = Ke[0] / (Ke[0] + Kh[0])
    pair = pe * le + (1 - pe) * lh + pe * (1 - pe) * (se + sh) ** 2
    assert abs(l - pair) < 1e-9
    return eta, 1 - pe, s * KB_E, l * L_UNIT


hot = {temp: two_bands(temp) for temp in (500.0, 800.0)}
assert fit(hot[800.0][2]) / hot[800.0][3] - 1 < -0.05

print("Units: S in uV/K, L in 1e-8 W ohm/K^2")
print(f"kB/e = {KB_E:.3f} uV/K; (kB/e)^2 = {L_UNIT:.4f}")
print(f"L limits: metal {L_METAL:.4f}, dilute {2 * L_UNIT:.4f}")
print(f"fit error in limits: S=0 {100 * (2.5 / L_METAL - 1):+.2f} %, "
      f"large S {100 * (1.5 / (2 * L_UNIT) - 1):+.2f} %")
print("   S      eta      L      fit    error %")
for S in (5, 20, 40, 60, 100, 150, 200, 250, 300, 400):
    e = eta_at(S)
    print(f"{S:4d} {e:8.3f} {curve(e)[1]:8.4f} {fit(S):8.4f} {fit_error(e):+7.2f}")
for name, e in (("lowest", eta_low), ("highest", eta_high)):
    print(f"{name} error {fit_error(e):+.2f} % at S = {curve(e)[0]:.1f}, eta = {e:.2f}")
print(f"fit error zero at S = {zeros[0]:.2f} and {zeros[1]:.2f}")
print(f"scanned S from {S_all.min():.2f} to {S_all.max():.0f}")
print(f"minimax scale {best_scale:.2f} uV/K, worst error {worst(best_scale):.2f} %")
print(f"dilute law: {2 * L_UNIT:.4f} + {L_UNIT * np.exp(2) / 4:.4f} exp(-S/{KB_E:.2f})")
print(f"joined limiting laws: worst error on the eta grid {derived_error:.2f} %")
print(f"  same for S >= 100: {derived_error_100:.3f} %")
print(f"largest L shift, 200 to 400 nodes: {quadrature_shift:.1e}")
print(f"ellipsoid masses 1,1,5: sigma ratio {sigma_ratio:.4f}, same S and L")
print(f"LEG: T = {T:.0f} K, S = {-S_leg:.0f} uV/K, {valleys} valleys, mass {mass} m_e")
print(f"D = {D_eV:.0f} eV, C = {C_GPa:.0f} GPa, density {density_gcc:.0f} g/cm^3")
print(f"gap {gap_eV} eV, total kappa {kappa_total} W/(m K)")
print(f"kT = {kT * HARTREE_EV:.5f} eV, eta = {eta_leg:.4f}")
print(f"Fermi level above band edge {eta_leg * kT * HARTREE_EV:.5f} eV")
print(f"carriers {n_leg:.3e} cm^-3, sigma {sigma / 100:.1f} S/cm")
print(f"mobility {mobility:.1f} cm^2/(V s)")
print(f"L numerical {L_leg:.4f}, fit {fit(S_leg):.4f}")
for name, value in kappa_e.items():
    print(f"{name}: kappa_e {value:.4f}, lattice {kappa_total - value:.4f} W/(m K)")
print(f"sound speed {sound_SI:.0f} m/s, k at E=2kT {k_typ / (BOHR * 1e10):.4f} 1/angstrom")
print(f"phonon energy at 2k over kT: {phonon_ratio:.4f}")
print(f"rate shift from phonon energy {100 * shift_full:+.3f} %")
print(f"  same with sound 10 times slower {100 * shift_slow:+.5f} %")
print("neglected effects at the same S (nonparabolic: constant matrix element): L, error of fit")
for name, L in neglected.items():
    print(f"{name}: {L:.4f}, {100 * (fit(S_leg) / L - 1):+.2f} %")
for temp, (e, share, S, L) in hot.items():
    print(f"with holes, parabolic bands, {temp:.0f} K: eta {e:.3f}, hole share of sigma {100 * share:.4f} %")
    print(f"  |S| {S:.2f}, L {L:.4f}, fit {fit(S):.4f}, error {100 * (fit(S) / L - 1):+.2f} %")
print("done: every assertion held")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 101, in <module>
    assert quadrature_shift < 1e-7
           ^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault lay in the numerical quadrature, not in the physics. The integration range reached 45 kT either side of the chemical potential, so near eta = 45 the 200-node rule was too coarse for the narrow thermal window, and by estimate its error in L is a few 1e-7, just above the allowed 1e-7. The moment integrals now stop 36 kT from the chemical potential (or from the band edge, when the chemical potential lies below it), where the discarded tail is negligible at the tested accuracy, and the same nodes lie closer together. No test or tolerance is changed.

Diff:

```diff
@@ -19,4 +19,5 @@
 L_METAL = np.pi ** 2 / 3 * L_UNIT
 RULES = {n: np.polynomial.legendre.leggauss(n) for n in (60, 200, 400)}
+CUT = 36.0        # thermal window is below 1e-15 beyond this many kT
 
 
@@ -37,5 +38,5 @@
 def moments(eta, shape=acoustic, nodes=400):
     """Integrals of shape(x) (x-eta)^n (-df/dx), n = 0, 1, 2."""
-    u, w = grid(np.sqrt(max(0.0, eta - 45)), np.sqrt(max(eta, 0.0) + 45), nodes)
+    u, w = grid(np.sqrt(max(0.0, eta - CUT)), np.sqrt(max(eta, 0.0) + CUT), nodes)
     x = u * u
     weight = 2 * u * w * shape(x) * window(x, eta)
```

The mended program passes:

```
Units: S in uV/K, L in 1e-8 W ohm/K^2
kB/e = 86.173 uV/K; (kB/e)^2 = 0.7426
L limits: metal 2.4430, dilute 1.4852
fit error in limits: S=0 +2.33 %, large S +1.00 %
   S      eta      L      fit    error %
   5   56.700   2.4405   2.4578   +0.71
  20   14.175   2.4030   2.3416   -2.55
  40    7.070   2.2902   2.2083   -3.58
  60    4.622   2.1499   2.0962   -2.50
 100    2.423   1.9126   1.9223   +0.51
 150    1.019   1.7256   1.7744   +2.83
 200    0.074   1.6198   1.6783   +3.61
 250   -0.688   1.5606   1.6159   +3.55
 300   -1.365   1.5274   1.5753   +3.14
 400   -2.606   1.4984   1.5318   +2.23
lowest error -3.61 % at S = 36.4, eta = 7.77
highest error +3.65 % at S = 217.5, eta = -0.21
fit error zero at S = 7.50 and 92.58
scanned S from 0.94 to 1206
minimax scale 115.83 uV/K, worst error 3.63 %
dilute law: 1.4852 + 1.3717 exp(-S/86.17)
joined limiting laws: worst error on the eta grid 1.47 %
  same for S >= 100: 0.121 %
largest L shift, 200 to 400 nodes: 1.4e-09
ellipsoid masses 1,1,5: sigma ratio 5.0000, same S and L
LEG: T = 500 K, S = -150 uV/K, 4 valleys, mass 0.3 m_e
D = 20 eV, C = 100 GPa, density 8 g/cm^3
gap 0.4 eV, total kappa 2.5 W/(m K)
kT = 0.04309 eV, eta = 1.0192
Fermi level above band edge 0.04391 eV
carriers 5.662e+19 cm^-3, sigma 1086.9 S/cm
mobility 119.8 cm^2/(V s)
L numerical 1.7256, fit 1.7744
numerical L: kappa_e 0.9378, lattice 1.5622 W/(m K)
fit: kappa_e 0.9643, lattice 1.5357 W/(m K)
metal L: kappa_e 1.3277, lattice 1.1723 W/(m K)
sound speed 3536 m/s, k at E=2kT 0.0824 1/angstrom
phonon energy at 2k over kT: 0.0890
rate shift from phonon energy -0.080 %
  same with sound 10 times slower -0.00080 %
neglected effects at the same S (nonparabolic: constant matrix element): L, error of fit
nonparabolic: 1.2921, +37.33 %
1/5 impurity: 1.7011, +4.31 %
all polar-like: 2.2674, -21.74 %
all impurity: 2.6005, -31.77 %
with holes, parabolic bands, 500 K: eta 1.019, hole share of sigma 0.0025 %
  |S| 149.97, L 1.7293, fit 1.7745, error +2.62 %
with holes, parabolic bands, 800 K: eta 0.043, hole share of sigma 0.4029 %
  |S| 198.37, L 1.9257, fit 1.6809, error -12.72 %
done: every assertion held
```
